# Three-point exponential extrapolation, applied to saturated growth per cycle: a program that tests the result

```python
# Result under test: for growth per cycle g(t) = G - B exp(-t/tau), three
# equally spaced exposures give G = g3 + (g3-g2)^2/S, S = 2 g2 - g1 - g3.
# Independent errors sigma give a first-order error K sigma, where
# K = sqrt(1 + 4 q^2 + q^4)/(1-q)^2 and q = exp(-spacing/tau).
# z = S/(sqrt(6) sigma) measures whether the curvature S is resolved.
# Growth is in angstrom per cycle (Ang), exposure in ms, unless stated.
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import lambertw
from scipy.stats import norm


def aitken(first, middle, last):
    return last + (last - middle)**2 / (2*middle - first - last)


def noise_factor(ratio):
    return np.sqrt(1 + 4*ratio**2 + ratio**4) / (1 - ratio)**2


# Symbolic check of exactness and of the error weights
a, b, c, G, A, q = sp.symbols("a b c G A q")
expression = aitken(a, b, c)
on_curve = {a: G - A, b: G - A*q, c: G - A*q**2}
assert sp.simplify(expression.subs(on_curve) - G) == 0
weights = [q**2/(1-q)**2, -2*q/(1-q)**2, 1/(1-q)**2]
gradient = [sp.diff(expression, v).subs(on_curve) for v in (a, b, c)]
for derivative, weight in zip(gradient, weights):
    assert sp.simplify(derivative - weight) == 0
gradient_numeric = sp.lambdify((G, A, q), gradient)
small = 0.01
norm_small = np.linalg.norm(gradient_numeric(1.0, 1.0, np.exp(-small)))
assert abs(norm_small * small**2 / np.sqrt(6) - 1) < 1e-3

# Example: rough typical values for alumina from trimethylaluminium and water
gpc_sat = 1.0
density = 3000.0             # kg/m3
temperature = 473.0          # K
pressure_mtorr = 5.0
sticking = 0.004
cycles = 200
thickness_noise = 0.1        # nm
molar_precursor = 0.07209    # kg/mol
molar_film = 0.10196         # kg/mol of Al2O3
mass = molar_precursor / const.N_A
thermal = const.k * temperature
pressure = pressure_mtorr * 1e-3 * const.torr
sites = 2*density*gpc_sat*1e-10*const.N_A/molar_film


def flux(p):
    return p / np.sqrt(2*np.pi*mass*thermal)


velocity_integral = quad(lambda u: u*np.exp(-u*u/2)/np.sqrt(2*np.pi),
                         0, np.inf)[0]
flux_direct = pressure/thermal*np.sqrt(thermal/mass)*velocity_integral
assert abs(flux_direct/flux(pressure) - 1) < 1e-8
tau = 1e3 * sites / (sticking*flux(pressure))
sigma = 10*thickness_noise/cycles
spacing = 100.0
times = np.array([100.0, 200.0, 300.0])
ratio = np.exp(-spacing/tau)
K = noise_factor(ratio)

# Reactor model: filling, uptake by all reactive surfaces, then full purge
pump_speed = 0.100           # m3/s
volume = 0.005               # m3
reactive_area = 0.1          # m2


def reactor_growth(valve_ms, area):
    def rates(t, y, supply):
        p, coverage = y
        uptake = sticking*flux(p)*(1-coverage)
        return [pump_speed/volume*(supply-p) - thermal*area*uptake/volume,
                uptake/sites]
    opts = dict(method="LSODA", rtol=1e-10, atol=1e-12)
    on = solve_ivp(rates, (0, valve_ms*1e-3), [0.0, 0.0],
                   args=(pressure,), **opts)
    off = solve_ivp(rates, (0, 40*volume/pump_speed), on.y[:, -1],
                    args=(0.0,), **opts)
    assert on.success and off.success
    return gpc_sat*off.y[1, -1]


def ideal(t):
    return gpc_sat*(1-np.exp(-np.asarray(t)/tau))


from_rates = np.array([reactor_growth(t, 0.0) for t in times])
assert np.max(abs(from_rates - ideal(times))) < 1e-6
assert abs(aitken(*from_rates) - gpc_sat) < 1e-5

mean_speed = np.sqrt(8*thermal/(np.pi*mass))
beta = sticking*mean_speed*reactive_area/(4*pump_speed)


def depleted(t):
    argument = beta*np.exp(beta-np.asarray(t)/tau)
    return gpc_sat*(1-lambertw(argument).real/beta)


for t in times:
    assert abs(reactor_growth(t, reactive_area) - depleted(t)) < 1e-6

print(f"Saturated GPC input: {gpc_sat:.3f} Ang/cycle")
print(f"Film density: {density/1000:.1f} g/cm3")
print(f"Temperature: {temperature:.0f} K")
print(f"Precursor pressure: {pressure_mtorr:.1f} mTorr")
print(f"Bare-site sticking probability: {sticking:.3f}")
print(f"Al atoms per saturated cycle: {sites*1e-4:.3e} cm^-2")
print(f"Precursor flux: {flux(pressure)*1e-4:.3e} cm^-2 s^-1")
print(f"Time constant tau: {tau:.2f} ms")
print(f"Cycles {cycles}; thickness noise {thickness_noise:.2f} nm")
print(f"GPC noise sigma: {sigma:.4f} Ang/cycle")
print(f"Gap ratio q at 100 ms spacing: {ratio:.4f}")
print("Noise-free GPC at 100, 200, 300 ms:",
      " ".join(f"{x:.4f}" for x in ideal(times)), "Ang/cycle")
w = np.array(gradient_numeric(1.0, 1.0, ratio))
print("Error weights:", " ".join(f"{x:.4f}" for x in w))

# Hand-sized example from rounded thicknesses
thick = np.round(ideal(times)*cycles/10, 1)
d1, d2 = np.diff(thick)
result_nm = aitken(*thick)
print("Rounded thicknesses:", " ".join(f"{x:.1f}" for x in thick), "nm")
print(f"Differences d1, d2, S: {d1:.2f} {d2:.2f} {d1-d2:.2f} nm")
print(f"Extrapolated thickness: {result_nm:.3f} nm")
print(f"Extrapolated GPC: {10*result_nm/cycles:.4f} Ang/cycle"
      f" = {result_nm/cycles:.5f} nm/cycle")
q_data = d2/d1
print(f"Recovered q {q_data:.4f}; tau {spacing/np.log(d1/d2):.1f} ms")
print(f"Measured z: {(d1-d2)/(np.sqrt(6)*thickness_noise):.2f}")
print(f"K from data {noise_factor(q_data):.3f}; error"
      f" {noise_factor(q_data)*sigma:.4f} Ang/cycle")
assert abs(10*result_nm/cycles - gpc_sat) < 3*K*sigma

for h in (25.0, 50.0, 100.0, 200.0):
    print(f"K at spacing {h:.0f} ms: {noise_factor(np.exp(-h/tau)):.3f}")

# Noise tests: central half-width holds 68.27 percent of the samples
rng = np.random.default_rng(71)
samples = 1_000_000
guard = 5.0


def half_width(values):
    low, high = np.quantile(values, norm.cdf([-1, 1]))
    return (high-low)/2


median_errors = {}
for start in (100.0, 200.0, 300.0):
    clean = ideal(start + spacing*np.arange(3))
    noise = rng.standard_normal((3, samples))
    tiny = 1e-6
    spread_tiny = half_width(aitken(*(clean[:, None]+tiny*noise)))
    assert abs(spread_tiny/(K*tiny)-1) < 0.01
    data = clean[:, None] + sigma*noise
    estimate = aitken(*data)
    curvature = 2*data[1]-data[0]-data[2]
    z = (2*clean[1]-clean[0]-clean[2])/(np.sqrt(6)*sigma)
    wrong = np.mean(curvature <= 0)
    accepted = curvature/(np.sqrt(6)*sigma) > guard
    assert abs(wrong-norm.cdf(-z)) < 0.002
    assert abs(accepted.mean()-norm.cdf(z-guard)) < 0.003
    width = half_width(estimate)
    median_errors[start] = (np.median(abs(estimate-gpc_sat)),
                            np.median(abs(data[2]-gpc_sat)))
    print(f"Start {start:.0f} ms: z {z:.3f}, half-width {width:.4f} Ang,"
          f" K*sigma {K*sigma:.4f} Ang")
    print(f"  wrong sign {100*wrong:.3f} %, accepted"
          f" {100*accepted.mean():.3f} %")
    print(f"  median |error|: Aitken {median_errors[start][0]:.4f},"
          f" last point {median_errors[start][1]:.4f} Ang")
    if start == 100.0:
        assert abs(width/(K*sigma)-1) < 0.04
        residual = data[2]+(data[2]-data[1])**2/(data[1]-data[0])
        residual = ideal(400.0)+sigma*rng.standard_normal(samples)-residual
        fourth_noise = sigma*np.sqrt(1+(1+2*ratio)**2
                                    + (2*ratio+ratio**2)**2+ratio**4)
        assert abs(half_width(residual)/fourth_noise-1) < 0.03
    if start == 200.0:
        print(f"  median of accepted: {np.median(estimate[accepted]):.4f}"
              " Ang/cycle")
    if start == 300.0:
        limit = 1.0
        density_zero = norm.pdf(z)/(np.sqrt(6)*sigma)
        tail = 2*density_zero*((clean[2]-clean[0])**2/4+sigma**2/2)/limit
        observed = np.mean(abs(estimate-gpc_sat) > limit)
        assert abs(observed/tail-1) < 0.08
        print(f"  errors above {limit:.0f} Ang: sampled {100*observed:.3f} %,"
              f" tail law {100*tail:.3f} %")

threshold = sigma*np.sqrt(K**2-1)
assert gpc_sat-ideal(300.0) > threshold > gpc_sat-ideal(500.0)
assert median_errors[100.0][0] < median_errors[100.0][1]
assert median_errors[300.0][0] > median_errors[300.0][1]
print(f"Last-point gap for equal first-order rms error: {threshold:.4f} Ang")
print(f"Actual gaps at 300 and 500 ms: {gpc_sat-ideal(300.0):.4f}"
      f" {gpc_sat-ideal(500.0):.4f} Ang")
early = ideal([10.0, 20.0, 30.0])
early_z = (2*early[1]-early[0]-early[2])/(np.sqrt(6)*sigma)
print(f"Set 10, 20, 30 ms: z {early_z:.3f}, last GPC {early[2]:.4f} Ang")

# Effects outside the single-exponential model
slow_fraction, slow_factor = 0.1, 5.0


def slow_sites(t):
    x = np.asarray(t)/tau
    return gpc_sat*(1-(1-slow_fraction)*np.exp(-x)
                    - slow_fraction*np.exp(-x/slow_factor))


def second_order(t):
    x = np.asarray(t)/tau
    return gpc_sat*x/(1+x)


numeric = solve_ivp(lambda t, y: (1-y)**2/tau, (0, times[-1]), [0.0],
                    t_eval=times, rtol=1e-10, atol=1e-12).y[0]
assert np.max(abs(gpc_sat*numeric-second_order(times))) < 1e-7
half_gap = (gpc_sat-second_order(times[1]))/2
assert abs(gpc_sat-aitken(*(gpc_sat*numeric))-half_gap) < 1e-6

print(f"Slow sites: {100*slow_fraction:.0f} % with {slow_factor:.0f} tau")
print(f"Reactive area {reactive_area:.2f} m2, pumping"
      f" {1000*pump_speed:.0f} L/s, volume {1000*volume:.0f} L")
print(f"Depletion parameter beta: {beta:.4f}")
for name, law in (("Slow sites", slow_sites), ("Second order", second_order),
                  ("Depletion", depleted)):
    values = law(times)
    estimate = aitken(*values)
    fourth = law(400.0)-values[2]-np.diff(values)[1]**2/np.diff(values)[0]
    print(f"{name}: Aitken error {estimate-gpc_sat:+.4f}, last-point error"
          f" {values[2]-gpc_sat:+.4f} Ang")
    print(f"  check at 400 ms {fourth:+.4f}, at 1000 ms"
          f" {law(1000.0)-estimate:+.4f} Ang")
print(f"Single-exponential check noise at 400 ms {fourth_noise:.4f}, at 1000 ms"
      f" {sigma*np.sqrt(1+K**2):.4f} Ang")


def timing_shift(delay):
    return aitken(*ideal(times+np.array([0.0, delay, 0.0])))-gpc_sat


slope = w[1]*gpc_sat*np.exp(-times[1]/tau)/tau
assert abs(timing_shift(0.01)/(0.01*slope)-1) < 0.01
assert abs(aitken(*ideal(times+7.0))-gpc_sat) < 1e-12
print(f"Middle exposure 2 ms too long: error {timing_shift(2.0):+.4f} Ang")
delay_cycles = 2
nucleated = ideal(times)*(cycles-delay_cycles)/cycles
print(f"Nucleation delay {delay_cycles} cycles: error"
      f" {aitken(*nucleated)-gpc_sat:+.4f} Ang")
assert abs(aitken(*(0.2+3*ideal(times)))-(0.2+3*gpc_sat)) < 1e-12
print("tests ok")
```

Running it gives:

```
Saturated GPC input: 1.000 Ang/cycle
Film density: 3.0 g/cm3
Temperature: 473 K
Precursor pressure: 5.0 mTorr
Bare-site sticking probability: 0.004
Al atoms per saturated cycle: 3.544e+14 cm^-2
Precursor flux: 9.511e+17 cm^-2 s^-1
Time constant tau: 93.15 ms
Cycles 200; thickness noise 0.10 nm
GPC noise sigma: 0.0050 Ang/cycle
Gap ratio q at 100 ms spacing: 0.3418
Noise-free GPC at 100, 200, 300 ms: 0.6582 0.8832 0.9601 Ang/cycle
Error weights: 0.2696 -1.5777 2.3081
Rounded thicknesses: 13.2 17.7 19.2 nm
Differences d1, d2, S: 4.50 1.50 3.00 nm
Extrapolated thickness: 19.950 nm
Extrapolated GPC: 0.9975 Ang/cycle = 0.09975 nm/cycle
Recovered q 0.3333; tau 91.0 ms
Measured z: 12.25
K from data 2.716; error 0.0136 Ang/cycle
K at spacing 25 ms: 34.621
K at spacing 50 ms: 9.134
K at spacing 100 ms: 2.809
K at spacing 200 ms: 1.317
Start 100 ms: z 12.090, half-width 0.0141 Ang, K*sigma 0.0140 Ang
  wrong sign 0.000 %, accepted 100.000 %
  median |error|: Aitken 0.0095, last point 0.0399 Ang
Start 200 ms: z 4.132, half-width 0.0149 Ang, K*sigma 0.0140 Ang
  wrong sign 0.002 %, accepted 19.245 %
  median |error|: Aitken 0.0093, last point 0.0136 Ang
  median of accepted: 0.9883 Ang/cycle
Start 300 ms: z 1.412, half-width 0.0158 Ang, K*sigma 0.0140 Ang
  wrong sign 7.857 %, accepted 0.018 %
  median |error|: Aitken 0.0085, last point 0.0050 Ang
  errors above 1 Ang: sampled 0.783 %, tail law 0.777 %
Last-point gap for equal first-order rms error: 0.0131 Ang
Actual gaps at 300 and 500 ms: 0.0399 0.0047 Ang
Set 10, 20, 30 ms: z 0.760, last GPC 0.2754 Ang
Slow sites: 10 % with 5 tau
Reactive area 0.10 m2, pumping 100 L/s, volume 5 L
Depletion parameter beta: 0.3727
Slow sites: Aitken error -0.0394, last-point error -0.0884 Ang
  check at 400 ms +0.0031, at 1000 ms +0.0277 Ang
Second order: Aitken error -0.1589, last-point error -0.2369 Ang
  check at 400 ms +0.0083, at 1000 ms +0.0737 Ang
Depletion: Aitken error +0.0092, last-point error -0.0567 Ang
  check at 400 ms -0.0031, at 1000 ms -0.0093 Ang
Single-exponential check noise at 400 ms 0.0106, at 1000 ms 0.0149 Ang
Middle exposure 2 ms too long: error -0.0037 Ang
Nucleation delay 2 cycles: error -0.0100 Ang
tests ok
```
